# Which facets appear on a cubic crystal? Inequalities for (100), (110) and (111)

## Question and result

Take a free crystal of fixed volume with the fluorite structure of CeO$_2$. Its point group is $m\bar3m$, so all faces of one family are equivalent: six {100}, twelve {110} and eight {111}. Each family has one positive surface energy per area, $\gamma_{100}$, $\gamma_{110}$ or $\gamma_{111}$. The surface consists of these three families, and edges and corners carry no energy of their own. The equilibrium shape is the one with the lowest total surface energy at the given volume. A facet "appears" if it has a positive area on that shape.

The result is one inequality for each family:

$$\gamma_{100}<\min\left(\sqrt3\,\gamma_{111},\ \sqrt2\,\gamma_{110}\right)\qquad\text{(100) appears}$$

$$\gamma_{110}<\min\left(\sqrt{3/2}\,\gamma_{111},\ \sqrt2\,\gamma_{100}\right)\qquad\text{(110) appears}$$

$$\gamma_{111}<\min\left(\sqrt3\,\gamma_{100},\ \sqrt{3/2}\,\gamma_{110}\right)\qquad\text{(111) appears}$$

Let $r=\gamma_{100}/\gamma_{111}$. If (110) is absent, (100) and (111) both appear for

$$\frac1{\sqrt3}<r<\sqrt3 .$$

Within this window the shape is a cuboctahedron at $r=\sqrt3/2$ and a regular truncated octahedron at $r=2/\sqrt3$.

The window follows from the three inequalities. If (110) is absent, then $\gamma_{110}\ge\sqrt{3/2}\,\gamma_{111}$ or $\gamma_{110}\ge\sqrt2\,\gamma_{100}$.

- In the first case, $\sqrt2\,\gamma_{110}\ge\sqrt3\,\gamma_{111}$ and $\sqrt{3/2}\,\gamma_{110}\ge\tfrac32\gamma_{111}>\gamma_{111}$.
- In the second case, $\sqrt2\,\gamma_{110}\ge2\gamma_{100}>\gamma_{100}$ and $\sqrt{3/2}\,\gamma_{110}\ge\sqrt3\,\gamma_{100}$.

In both cases the conditions that contain $\gamma_{110}$ add nothing to $\gamma_{100}<\sqrt3\,\gamma_{111}$ and $\gamma_{111}<\sqrt3\,\gamma_{100}$. These two are the window.

## Derivation 1: geometry of the Wulff construction

**Step 1: planes.** Wulff's theorem states that the equilibrium shape is the set of points $\mathbf x$ with

$$\mathbf n_i\cdot\mathbf x\le h_i,\qquad h_i=\lambda\gamma_i ,$$

for every unit normal $\mathbf n_i$ of the three families. The positive factor $\lambda$ is common to all planes and is set by the volume.

**Step 2: test one point per facet.** Call $h_i\mathbf n_i$ the foot of plane $i$. It is the point of the plane nearest to the center. The claim is that facet $i$ appears exactly when its foot lies strictly inside all the other planes.

- Suppose the foot lies strictly inside all other planes. Then a small disc around it, within plane $i$, also satisfies their inequalities. The disc belongs to the facet, which therefore has a positive area.
- Suppose the facet has a positive area. Pick a point in its interior, which lies strictly inside all other planes. The crystal has a rotation axis along $\mathbf n_i$: fourfold for (100), twofold for (110), threefold for (111). The rotated copies of the point are also interior points of the facet. Their average is the foot, and since the inequalities are linear, the average satisfies them strictly too.

**Step 3: insert the angles.** The foot of plane $i$ lies strictly inside plane $j$ if

$$h_i\,\mathbf n_i\cdot\mathbf n_j<h_j .$$

For planes of the same family this holds, because $h_i=h_j$ and $\mathbf n_i\cdot\mathbf n_j<1$. Between two families, the strictest condition comes from the largest cosine $c$:

| Families | Closest pair | Largest cosine $c$ | $1/c$ |
|---|---|---|---|
| {100}, {110} | (100), (110) | $1/\sqrt2$ | $\sqrt2$ |
| {100}, {111} | (100), (111) | $1/\sqrt3$ | $\sqrt3$ |
| {110}, {111} | (110), (111) | $\sqrt{2/3}$ | $\sqrt{3/2}$ |

The condition is therefore $\gamma_i<\gamma_j/c$ for each of the two other families. Writing it out for the three choices of $i$ gives the three inequalities.

**Step 4: the two special shapes.** Let (110) be absent and put $s=\sqrt3\,h_{111}$. The crystal is then the region

$$|x|,|y|,|z|\le h_{100},\qquad |x|+|y|+|z|\le s .$$

For $s/2\le h_{100}<s$ the facet at $x=h_{100}$ is a square with corners $(h_{100},\pm(s-h_{100}),0)$ and $(h_{100},0,\pm(s-h_{100}))$. Its edge length is $\sqrt2\,(s-h_{100})$. The edge between two {111} facets runs from $(h_{100},s-h_{100},0)$ to $(s-h_{100},h_{100},0)$ and has length $\sqrt2\,(2h_{100}-s)$.

- The second length vanishes at $h_{100}=s/2$. The squares then touch at their corners and the {111} facets are triangles. This is the cuboctahedron, with $r=h_{100}/h_{111}=\sqrt3/2$.
- The two lengths are equal at $h_{100}=2s/3$. This is the regular truncated octahedron, with $r=2/\sqrt3$.

## Derivation 2: energy balance of cutting and corrugating

This route does not use the Wulff construction. It compares energies directly through

$$f=\frac{E}{V^{2/3}},$$

where $E$ is the total surface energy and $V$ the volume. A uniform change of size leaves $f$ unchanged, so the equilibrium shape has the lowest $f$. That shape is taken to exist and to be a convex polyhedron.

**Step 1: a lower bound for replacement surfaces.** Let a flat piece of area $A$ and normal $\mathbf n_i$ have the same outline as a set of other facets with areas $A_j$ and normals $\mathbf n_j$. The vector areas of a closed surface sum to zero, hence

$$\sum_j A_j\mathbf n_j=A\,\mathbf n_i,\qquad \sum_j A_j\,\mathbf n_j\cdot\mathbf n_i=A .$$

Define $m_i$ as the smaller of the two values $\gamma_j/c$ for the other families, with $c$ the largest cosine between the families. For a facet of another family, $\gamma_j\ge m_i\,\mathbf n_j\cdot\mathbf n_i$. Different normals of the same family have a cosine of at most $1/2$, so for them $\gamma_i\ge2\gamma_i\,\mathbf n_j\cdot\mathbf n_i$. Together,

$$\sum_j A_j\gamma_j\ \ge\ \min(m_i,2\gamma_i)\,A .$$

**Step 2: surfaces that cost $m_i$.** The following sums of unit normals describe corrugated surfaces that are flat on average. The coefficients are facet areas per unit of flat area:

$$\mathbf n_{110}=\tfrac1{\sqrt2}\left(\mathbf n_{100}+\mathbf n_{010}\right)=\tfrac{\sqrt3}{2\sqrt2}\left(\mathbf n_{111}+\mathbf n_{11\bar1}\right)$$

$$\mathbf n_{100}=\tfrac1{\sqrt2}\left(\mathbf n_{110}+\mathbf n_{1\bar10}\right)=\tfrac{\sqrt3}{4}\left(\mathbf n_{111}+\mathbf n_{11\bar1}+\mathbf n_{1\bar11}+\mathbf n_{1\bar1\bar1}\right)$$

$$\mathbf n_{111}=\tfrac1{\sqrt3}\left(\mathbf n_{100}+\mathbf n_{010}+\mathbf n_{001}\right)=\tfrac1{\sqrt6}\left(\mathbf n_{110}+\mathbf n_{101}+\mathbf n_{011}\right)$$

Two normals make parallel ridges, and four make square pyramids. Three make triangular pyramids, as hills on triangles of one orientation and pits on those of the other. Adding the coefficients gives the area factors $\sqrt2$ and $\sqrt{3/2}$ for (110), $\sqrt2$ and $\sqrt3$ for (100), and $\sqrt3$ and $\sqrt{3/2}$ for (111). These are the factors $1/c$, so the cheaper corrugation costs $m_i$ per flat area.

**Step 3: an expensive facet disappears.** Suppose $\gamma_i>m_i$ and facet $i$ has area $A>0$. Replace it by the cheaper corrugation, and leave flat the rim where no whole unit fits. As the corrugation is made finer, the rim area and the volume change tend to zero, and the energy change tends to

$$\Delta E=A\,(m_i-\gamma_i)<0 .$$

Thus $f$ falls, which contradicts equilibrium.

**Step 4: a cheap facet appears.** Suppose $\gamma_i<m_i$ and facet $i$ is absent. A plane of normal $\mathbf n_i$ brought up from outside then touches the crystal at a corner or an edge. Move it inward by a small depth $\varepsilon$ and cut off the cap. With $A$ the area of the cut, step 1 gives

$$\Delta E\le-\left[\min(m_i,2\gamma_i)-\gamma_i\right]A ,$$

and the bracket is positive. The lost volume is $A\varepsilon/3$ at a corner and, to leading order, $A\varepsilon/2$ at an edge. To first order in these changes,

$$\frac{\Delta f}{f}=\frac{\Delta E}{E}-\frac23\frac{\Delta V}{V}.$$

The first term is negative and at least of order $A$. The second contribution is positive and of order $A\varepsilon$. For small enough $\varepsilon$ the cut lowers $f$, which again contradicts equilibrium. Hence the facet appears for $\gamma_i<m_i$ and is absent for $\gamma_i>m_i$, as the three inequalities state.

**Step 5: the two special shapes.** Let (110) be absent. Start from the octahedron $|x|+|y|+|z|\le s$ and cut each corner to a depth $t\le s/2$. Each cap is a pyramid with base area $2t^2$ and volume $2t^3/3$, so

$$V=\tfrac43s^3-4t^3,\qquad E=4\sqrt3\,\gamma_{111}\left(s^2-3t^2\right)+12\,\gamma_{100}\,t^2 .$$

At fixed volume, a stationary energy with $t>0$ requires

$$\frac{\partial E/\partial t}{\partial V/\partial t}=\frac{\partial E/\partial s}{\partial V/\partial s}
\quad\Rightarrow\quad
\frac{2(\sqrt3-r)}{t}=\frac{2\sqrt3}{s}
\quad\Rightarrow\quad
\frac ts=1-\frac r{\sqrt3}.$$

For $\sqrt3/2<r<\sqrt3$ this is a minimum along the family of cuts: at small $t$ the energy falls as $t^2$ while the volume falls as $t^3$, so $f$ first decreases, and there is one stationary point with $t>0$. At $r=2/\sqrt3$ the depth is $t=s/3$. Each octahedron edge, of length $\sqrt2\,s$, then loses a third at either end, and the remaining third equals the square's edge $\sqrt2\,t$. This is the regular truncated octahedron. As $r$ falls to $\sqrt3/2$, $t$ rises to $s/2$, the cuts meet at the edge midpoints, and the shape becomes the cuboctahedron.

## Worked example

Consider a model oxide with the CeO$_2$ structure and assumed surface energies $\gamma_{111}=$ 1.0 J/m² and $\gamma_{100}=$ 1.5 J/m². Let $\gamma_{110}$ take three assumed values. The ratio is $r=$ 1.50, inside the window. The upper limit for (110) is 1.22 J/m² in all three cases. All entries with numbers are in J/m².

| $\gamma_{110}$ | Limit for $\gamma_{100}$ | Limit for $\gamma_{111}$ | Facets that appear |
|---|---|---|---|
| 1.3 | 1.73 | 1.59 | (100), (111) |
| 1.1 | 1.56 | 1.35 | (100), (110), (111) |
| 1.0 | 1.41 | 1.22 | (110), (111) |

In the first case the shape is a truncated octahedron with $t/s=$ 0.134, and {100} facets make up 3.2 % of its surface area. In the third case (100) is absent although $r$ lies in the window. The window applies when (110) is absent; here (110) is present, and its energy sets the limit for $\gamma_{100}$.

## What each route assumes

**Both routes** assume a free crystal of fixed volume, $m\bar3m$ symmetry, three facet families with constant positive energies, and no edge or corner energies.

**Derivation 1** also assumes Wulff's theorem. It uses the rotation axis along each facet normal to reduce the question to one point. It also settles the case of equality: the foot then lies on another plane, and the facet has zero area.

**Derivation 2** also assumes that a shape of lowest energy exists and is a convex polyhedron. Its corrugations may be made as fine as the argument needs, so the surface is treated as a continuum. For the two special shapes it assumes equal cuts at all six corners. Its cutting and corrugating steps decide the strict inequalities and leave the case of equality open.